# Dissociative attachment as capture times survival

An electron of kinetic energy $\varepsilon$ meets a molecule AB in vibrational level $v$ and leaves behind A + B⁻. This guide builds the cross section from two factors, the capture of the electron and the survival of the anion until the electron can no longer leave. Cover each solution and answer the prompt before reading on.

**Conventions.** $R$ is the separation of the fragments and $\mu$ their reduced mass. Energies are counted from the lowest vibrational level $v=0$ of neutral AB. The vibrational excitation energy $E_{\rm vib}$ is therefore zero for $v=0$, and the total energy is $E=\varepsilon+E_{\rm vib}$. The temporary anion has the potential curve $V(R)$ and the electron-emission width $\Gamma(R)$, so it emits at the rate $\Gamma/\hbar$. The real vibrational wave function $\chi_v(R)$ satisfies $\int\chi_v^2\,dR=1$. The point $R_E$, where $V(R_E)=E$, is the classical turning point of the anion, and $V$ falls towards larger $R$ there.

**Premise.** The nuclear wave $\xi(R)$ of the anion obeys the local complex-potential equation

$$\left(E+\frac{\hbar^2}{2\mu}\frac{d^2}{dR^2}-V(R)+\frac{i\Gamma(R)}{2}\right)\xi=W(R)\,\chi_v(R),\qquad \Gamma=2\pi W^2 .$$

Here $W$ is the real coupling to an electron wave normalised per unit energy. The relation between $\Gamma$ and $W$ is Fermi's golden rule.

## Problem 1. Which energies are allowed?

The neutral dissociation energy from $v=0$ is $D_0$, and the electron affinity of B is $A$. Find the smallest electron energy that can produce separated, unexcited A + B⁻.

**Predict:** does vibrational excitation raise or lower the threshold?

**Solution.** Breaking AB costs $D_0$, and attaching the electron to B returns $A$. The separated products therefore lie at $D_0-A$. Energy conservation gives

$$\varepsilon+E_{\rm vib}=D_0-A+E_{\rm kin},\qquad E_{\rm kin}\ge 0 .$$

Setting $E_{\rm kin}=0$ yields

$$\boxed{\varepsilon_{\rm th}=D_0-A-E_{\rm vib}}$$

when the right side is positive. Otherwise energy conservation sets no positive threshold. Vibrational excitation lowers the threshold by its own amount.

## Problem 2. How much nuclear flux does the source launch?

Near $R_E$ write $V(R)=E-F(R-R_E)$ with $F=|V'(R_E)|$. Neglect the damping term in this region and find the outgoing flux $J_0$.

**Predict:** a slowly moving wave spends long near its turning point. At which $R$ should $\chi_v$ matter most?

**Solution.** Define

$$\ell=\left(\frac{\hbar^2}{2\mu F}\right)^{1/3},\qquad y=\frac{R-R_E}{\ell}.$$

Since $\hbar^2/(2\mu\ell^2)=F\ell$, the equation becomes

$$F\ell\left(\frac{d^2\xi}{dy^2}+y\,\xi\right)=W\chi_v .$$

The solution that decays on the forbidden side is ${\rm Ai}(-y)$. The outgoing one is $C(y)={\rm Bi}(-y)+i\,{\rm Ai}(-y)$. Their Wronskian is

$${\rm Ai}(-y)\,C'(y)-C(y)\,\frac{d}{dy}{\rm Ai}(-y)=-\frac1\pi .$$

To the right of the source, the Green's function built from these two solutions gives

$$\xi(y)=-\frac{\pi}{F\ell}\,C(y)\,a,\qquad a=\int {\rm Ai}(-y')\,W\chi_v\,dy' .$$

The flux is $J=(\hbar/\mu)\,{\rm Im}(\xi^*\,d\xi/dR)$. With ${\rm Im}(C^*C')=1/\pi$,

$$J_0=\frac{\hbar}{\mu\ell}\,\frac{\pi^2a^2}{F^2\ell^2}\,\frac1\pi
=\frac{\pi\hbar a^2}{\mu F^2\ell^3}=\frac{2\pi a^2}{\hbar F}.$$

Now use $\int{\rm Ai}(-y)\,dy=1$. If $W\chi_v$ varies slowly over the length $\ell$, the Airy function acts as a delta function at $R_E$, so $a\approx W(R_E)\chi_v(R_E)$. Therefore

$$\boxed{J_0=\frac{\Gamma(R_E)}{\hbar}\,\frac{|\chi_v(R_E)|^2}{|V'(R_E)|}}$$

The turning point selects the value of $\chi_v$. This is the reflection approximation.

The neglected damping changes $F(R-R_E)$ into $F(R-R_E+i\Gamma/2F)$. Neglecting it in the capture region therefore requires $\Gamma/2F$ to be small against the length over which $\chi_v$ varies.

## Problem 3. From flux to a capture cross section

Convert $J_0$ into a cross section for an electron of wave number $k$, where $\varepsilon=\hbar^2k^2/2m_e$.

**Predict:** which flux must $J_0$ be divided by?

**Solution.** Divide by the incoming electron flux in the same normalisation. A radial wave normalised per unit energy has the far form

$$\sqrt{\frac{2m_e}{\pi\hbar^2k}}\;\sin(kr+\delta).$$

Its incoming half has density $m_e/(2\pi\hbar^2k)$ and speed $\hbar k/m_e$. Its flux is their product, $1/(2\pi\hbar)$. The launched fraction is

$$P=2\pi\hbar J_0=2\pi\,\Gamma(R_E)\,\frac{|\chi_v(R_E)|^2}{|V'(R_E)|}.$$

For randomly oriented molecules, a plane wave supplies each electron angular-momentum state with the flux through an area $\pi/k^2$. Let $g$ be the number of degenerate resonance states divided by the number of initial spin and electronic states, including the two electron spin states. Then

$$\boxed{\sigma_{\rm cap}=\frac{\pi}{k^2}\,gP=\frac{2\pi^2}{k^2}\,g\,\Gamma(R_E)\,\frac{|\chi_v(R_E)|^2}{|V'(R_E)|}}$$

Check the units: $\Gamma$ is an energy, $|\chi_v|^2$ an inverse length, and $|V'|$ an energy per length. Their combination is a pure number, and $1/k^2$ supplies the area.

## Problem 4. How much of the captured flux survives?

The anion can emit its electron until the nuclei reach the stabilisation point $R_s$, where $V$ crosses below the neutral curve. Beyond $R_s$ take $\Gamma=0$. Find the surviving fraction $S$.

**Predict:** should the exponent contain $\Gamma/\hbar$ or $\Gamma/2\hbar$?

**Solution.** Outside the source, differentiate the flux and insert the wave equation:

$$\frac{dJ}{dR}=\frac{\hbar}{\mu}\,{\rm Im}\!\left(\xi^*\frac{d^2\xi}{dR^2}\right)=-\frac{\Gamma}{\hbar}|\xi|^2 .$$

The amplitude decays with $\Gamma/2\hbar$, but the flux is quadratic in it and decays with $\Gamma/\hbar$. For semiclassical outward motion $J=|\xi|^2v(R)$, with

$$v(R)=\sqrt{\frac{2[E-V(R)]}{\mu}} .$$

Hence $dJ/J=-\Gamma\,dR/(\hbar v)$. Following the classical path from the turning point gives

$$\boxed{S=\exp\left[-\int_{R_E}^{R_s}\frac{\Gamma(R)}{\hbar v(R)}\,dR\right]}$$

Although $v$ vanishes at $R_E$, the integral converges, because $1/v$ grows there as $(R-R_E)^{-1/2}$.

**Predict again:** what happens to $S$ if $\mu$ becomes four times larger?

Insert $v$ into the exponent:

$$\ln S=-\frac{1}{\hbar}\sqrt{\frac{\mu}{2}}\int_{R_E}^{R_s}\frac{\Gamma(R)\,dR}{\sqrt{E-V(R)}} .$$

With $E$, $V$, $\Gamma$ and $R_s$ held fixed, $\ln S\propto\sqrt\mu$. A fourfold mass doubles the travel time and changes $S$ into $S^2$.

## Problem 5. Join the pieces

Write the cross section for dissociative attachment, and state what else the nuclei need in order to separate.

**Predict:** does passing $R_s$ guarantee dissociation?

**Solution.** The captured flux is multiplied by its surviving fraction:

$$\boxed{\sigma_{\rm DA}=\frac{2\pi^2}{k^2}\,g\,\Gamma(R_E)\,\frac{|\chi_v(R_E)|^2}{|V'(R_E)|}\,
\exp\left[-\int_{R_E}^{R_s}\frac{\Gamma\,dR}{\hbar v}\right]}$$

Passing $R_s$ ends electron emission in this model, but it does not supply the energy for separation. The total energy must also exceed the limit $D_0-A$, and no barrier on the outward path may rise above $E$. Below the threshold of Problem 1 the dissociation cross section is zero, whatever the value of $S$.

## Problem 6. A curve that can be integrated by hand

Take the anion curve as linear from $R_E$ to $R_s$ and $\Gamma$ as constant there. The neutral curve is harmonic about $R_0$, with vibrational quantum $\hbar\omega$. The molecule starts in $v=0$, and the electron energy is such that $R_E=R_0$. Find $R_s$ and $S$.

**Predict:** does a steeper anion curve help or harm survival?

**Solution.** Let $x=R-R_0$ and $\kappa=\mu\omega^2$. The minimum of the neutral curve lies $\hbar\omega/2$ below the chosen zero of energy, so the crossing condition is

$$\varepsilon-Fx=-\frac{\hbar\omega}{2}+\frac{\kappa x^2}{2}.$$

Its positive root is the distance to stabilisation:

$$\Delta=R_s-R_0=\frac{-F+\sqrt{F^2+2\kappa(\varepsilon+\hbar\omega/2)}}{\kappa}.$$

The speed is $v=\sqrt{2Fx/\mu}$, and the travel time is

$$t_s=\int_0^\Delta\frac{dx}{\sqrt{2Fx/\mu}}=\sqrt{\frac{2\mu\Delta}{F}},\qquad S=e^{-\Gamma t_s/\hbar}.$$

A larger $F$ brings the crossing closer and speeds up the motion. Both effects shorten $t_s$, so steepness helps survival.

The capture factor needs the harmonic ground state at its centre:

$$|\chi_0(R_0)|^2=\frac{1}{\sqrt\pi\,s},\qquad s=\sqrt{\frac{\hbar}{\mu\omega}}.$$

## Problem 7. O⁻ from CO₂ at two electron energies

Apply the result to e + CO₂ → O⁻ + CO at 4.4 eV and 8.2 eV. Treat CO as a rigid fragment, so that $R$ runs from O to the centre of mass of CO. The masses are 16 amu for O and 28 amu for CO.

The remaining inputs define a model and are assumed. They are $D_0=$ 5.5 eV, $A=$ 1.5 eV, $\hbar\omega=$ 0.15 eV and $g=$ 1. Two separate anion curves are assumed, one for each energy, and each has its turning point at $R_0$ for $v=0$. Their assumed slopes and widths are:

| Assumed quantity | Lower energy | Higher energy |
|---|---:|---:|
| $F$ (eV/Å) | 10 | 12 |
| $\Gamma$ (eV) | 0.1 | 0.05 |

Both curves are assumed to join the unexcited O⁻ + CO limit beyond $R_s$, without a barrier above $E$.

**Predict:** the higher-energy resonance has the smaller width. Will it also have the larger O⁻ cross section?

**Solution, step 1: open the energy gate.** For $v=0$ the model threshold is 4.00 eV, so both collisions lie above it. One vibrational quantum would lower the threshold to 3.85 eV.

In the frame of zero total momentum, the fragments have equal and opposite momenta. The lighter O⁻ receives the fraction $m_{\rm CO}/(m_{\rm O}+m_{\rm CO})$ of the kinetic energy. With CO unexcited, this gives O⁻ energies of 0.255 eV and 2.67 eV.

**Step 2: find the common vibrational factor.** The reduced mass is 10.2 amu. The vibrational length is $s=$ 0.0523 Å, and the central density is $|\chi_0(R_0)|^2=$ 10.8 Å⁻¹.

**Step 3: calculate capture and survival.**

| Model result | Lower energy | Higher energy |
|---|---:|---:|
| $\Delta$ (Å) | 0.261 | 0.373 |
| $t_s$ (fs) | 7.42 | 8.10 |
| $P$ | 0.678 | 0.282 |
| $\sigma_{\rm cap}$ (Å²) | 1.84 | 0.412 |
| $S$ | 0.324 | 0.541 |
| $\sigma_{\rm DA}$ (Å²) | 0.597 | 0.223 |

The higher-energy anion survives better, yet it gives the smaller O⁻ cross section in this model. These cross sections belong to the assumed curves and widths. They are not measured properties of CO₂.

**Step 4: find what decides the comparison.** The two cases share $g$ and $|\chi_0(R_0)|^2$, and $k^2\propto\varepsilon$. With subscripts 1 and 2 for the lower and higher energy,

$$\frac{\sigma_1}{\sigma_2}=\frac{\varepsilon_2}{\varepsilon_1}\,\frac{\Gamma_1}{\Gamma_2}\,\frac{F_2}{F_1}\,\frac{S_1}{S_2}.$$

The four factors are 1.86, 2.00, 1.20 and 0.599. Their product is 2.68. The width enters twice: it increases capture linearly and reduces survival exponentially.

**Step 5: check the capture premises.** Replacing the Airy function by a delta function can be tested by integrating it against the Gaussian $\chi_0$. The squared overlap, divided by its reflection value, is 0.970 for the lower-energy curve and 0.978 for the higher-energy curve. The damping length $\Gamma/2F$ is less than a tenth of $s$ in both cases.

## Problem 8. Separate a mass effect from a width effect

For the lower-energy anion curve, keep $E$, $V$ and $R_s$ fixed. Compare two changes: make $\mu$ four times larger at the same $\Gamma$, or make $\Gamma$ twice as large at the same $\mu$.

**Predict:** can survival alone distinguish them?

**Solution.** The fourfold mass doubles $t_s$, while the second change doubles $\Gamma$. Both double $\Gamma t_s/\hbar$, so both reduce the survival fraction from 0.324 to 0.105. Survival alone cannot distinguish them.

The capture factor responds differently. At fixed $k$, $g$, $\chi_v$ and $F$, doubling $\Gamma$ doubles $\sigma_{\rm cap}$. The attachment cross section then changes by the factor $2S$, where $S$ is the original survival fraction. Here that factor is 0.648, so the loss in survival outweighs the gain in capture. For a constant width, the same product gives

$$\sigma_{\rm DA}\propto\Gamma e^{-\Gamma t_s/\hbar},\qquad
\frac{d\sigma_{\rm DA}}{d\Gamma}=0\quad\text{at}\quad \Gamma=\frac{\hbar}{t_s}.$$

For the lower-energy curve this optimum width is 0.0887 eV. Below it, a wider resonance produces more O⁻ through stronger capture. Above it, a wider resonance produces less, because electron emission wins before the nuclei reach $R_s$.